# Thermal Capillary-Wave Roughness of an Isotropic Metal Surface: test program

```python
"""Equilibrium capillary-wave roughness of an isotropic metal surface.

Result under test: sigma^2 = kT/(2 pi gamma) * ln(R)
  sigma : rms height, gamma : surface energy, kT : thermal energy
  R     : longest wavelength / shortest wavelength
The surface is a continuum with small slopes and no lattice pinning.
The program also sizes the effects that this model leaves out.
Working units: eV, angstrom, second, kelvin.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

# Inputs: round model values of roughly typical size
temperature = 700.0
gamma_si = 1.8
ratio = 1000
site_spacing = 2.5
layer_spacing = 2.0
anisotropy = 0.02
atom_mass_u = 60.0
einstein_energy = 0.020
diffusivity = 1.0e8          # angstrom^2/s
atomic_volume = 12.0         # angstrom^3
site_density = 1.0 / site_spacing**2

k_ev = const.k / const.e
kT = k_ev * temperature
gamma = gamma_si / const.e * 1e-20
lambda_min = 2 * site_spacing
lambda_max = ratio * lambda_min
q_min, q_max = 2 * np.pi / lambda_max, 2 * np.pi / lambda_min


def variance(R):
    return kT / (2 * np.pi * gamma) * np.log(R)


sigma2 = variance(ratio)
sigma = np.sqrt(sigma2)

# One standing wave: Boltzmann average with the full, unexpanded area
amp_scale = np.sqrt(2 * kT / (gamma * lambda_max**2 * q_min**2))
amps = np.linspace(-10, 10, 2001) * amp_scale
phases = 2 * np.pi * np.arange(64) / 64
slope_sq = (amps[:, None] * q_min * np.sin(phases)[None, :])**2
excess = (slope_sq / (1 + np.sqrt(1 + slope_sq))).mean(axis=1)
weights = np.exp(-gamma * lambda_max**2 * excess / kT)
amp2_boltzmann = np.sum(weights * amps**2) / np.sum(weights)
assert abs(amp2_boltzmann / amp_scale**2 - 1) < 1e-5


# Explicit sum over the discrete modes of a periodic square
def ring_modes(R):
    n = np.arange(-R, R + 1, dtype=float)
    n2 = n[:, None]**2 + n[None, :]**2
    chosen = n2[(n2 > 0) & (n2 <= R * R)]
    return np.sum(1 / chosen), chosen.size


sum_full, mode_count = ring_modes(ratio)
sum_short, _ = ring_modes(ratio // 10)
sigma2_modes = kT / (4 * np.pi**2 * gamma) * sum_full
growth_modes = kT / (4 * np.pi**2 * gamma) * (sum_full - sum_short)
decade_share = variance(10)
assert abs(growth_modes / decade_share - 1) < 1e-3
assert abs(np.sqrt(sigma2_modes) / sigma - 1) < 0.05


# Square lattice of sites: Fourier sum against inversion of bond energies
def lattice_sum(N):
    c = 2 - 2 * np.cos(2 * np.pi * np.arange(N) / N)
    den = c[:, None] + c[None, :]
    den[0, 0] = np.inf
    return np.sum(1 / den) / N**2


N_small = 20
ring = 2 * np.eye(N_small) - np.roll(np.eye(N_small), 1, axis=0) \
    - np.roll(np.eye(N_small), -1, axis=0)
bond_matrix = np.kron(ring, np.eye(N_small)) + np.kron(np.eye(N_small), ring)
inverse = np.linalg.pinv(bond_matrix, rcond=1e-10, hermitian=True)
assert abs(inverse[0, 0] / lattice_sum(N_small) - 1) < 1e-8
sites_per_side = int(round(lambda_max / site_spacing))
sigma_lattice = np.sqrt(kT / gamma * lattice_sum(sites_per_side))

# Mean-square slope, and stiffness against a slow tilt with the full area
# (the short-wave slopes are held to their harmonic Gaussian distribution)
S = kT * (q_max**2 - q_min**2) / (4 * np.pi * gamma)
S_modes = kT / (gamma * lambda_max**2) * mode_count
assert abs(S_modes / S - 1) < 1e-3
nodes, gw = np.polynomial.hermite_e.hermegauss(40)
gw = gw / gw.sum()
sx = np.sqrt(S / 2) * nodes[:, None]
sy = np.sqrt(S / 2) * nodes[None, :]


def mean_area(tilt):
    return np.sum(gw[:, None] * gw[None, :]
                  * np.sqrt(1 + (sx + tilt)**2 + sy**2))


step = 1e-3
tilt_factor = (mean_area(step) - 2 * mean_area(0) + mean_area(-step)) / step**2
assert abs(tilt_factor - (1 - S + 9 * S**2 / 4)) < 10 * S**3
sigma_nonlinear = sigma / np.sqrt(tilt_factor)


# Orientation-dependent surface energy: energy per projected area
def projected_energy(slope):
    theta = np.arctan(slope)
    return (1 + anisotropy * (1 - np.cos(4 * theta))) / np.cos(theta)


stiffness_numeric = (projected_energy(step) - 2 * projected_energy(0.0)
                     + projected_energy(-step)) / step**2
stiffness_factor = 1 + 16 * anisotropy
assert abs(stiffness_numeric - stiffness_factor) < 1e-3
sigma_anisotropic = sigma / np.sqrt(stiffness_factor)

# Lattice pinning: marginal temperature of the averaged periodic potential
layer_energy = gamma * layer_spacing**2
T_rough = 2 * layer_energy / (np.pi * k_ev)
G_small, G_large = lattice_sum(64), lattice_sum(256)


def pinning_growth(T):
    """Growth of total averaged pinning when the side grows fourfold."""
    exponent = 2 * np.pi**2 * k_ev * T / layer_energy * (G_large - G_small)
    return 16 * np.exp(-exponent)


assert abs(pinning_growth(T_rough) - 1) < 0.01
assert pinning_growth(temperature) > 2
assert pinning_growth(2 * T_rough) < 0.5

# Pinned facet: enumerate whole-layer heights in a clamped 3 x 3 block
J = layer_energy / kT
states = np.array(list(product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
padded = np.pad(states, ((0, 0), (1, 1), (1, 1)))
bond_sum = (np.diff(padded, axis=1)**2).sum(axis=(1, 2)) \
    + (np.diff(padded, axis=2)**2).sum(axis=(1, 2))
boltz = np.exp(-0.5 * J * bond_sum)
layer_var = np.sum(boltz * states[:, 1, 1]**2) / boltz.sum()
sigma_facet = layer_spacing * np.sqrt(2) * np.exp(-J)
assert abs(layer_spacing * np.sqrt(layer_var) / sigma_facet - 1) < 0.01

# Atomic vibration: classical Einstein estimate against a sum over levels
hbar2_over_M = const.hbar**2 / (atom_mass_u * const.atomic_mass) \
    / const.e * 1e20
vib2 = hbar2_over_M * kT / einstein_energy**2
levels = np.arange(400)
occ = np.exp(-levels * einstein_energy / kT)
mean_level = np.sum(occ * (levels + 0.5)) / occ.sum()
vib2_quantum = hbar2_over_M / einstein_energy * mean_level
assert abs(vib2_quantum / vib2 - 1) < 0.02
sigma_with_vib = np.sqrt(sigma2 + vib2)

# Surface diffusion: decay of the longest wave, from flux and continuity
B = diffusivity * site_density * gamma * atomic_volume**2 / kT
tau = 1 / (B * q_min**4)
M = 64
dx = lambda_max / M
forward = (np.roll(np.eye(M), 1, axis=1) - np.eye(M)) / dx
backward = -forward.T
potential = -gamma * atomic_volume * backward @ forward
flux = -diffusivity * site_density / kT * forward @ potential
evolution = expm(-atomic_volume * backward @ flux * tau)
wave = np.cos(2 * np.pi * np.arange(M) / M)
decay = wave @ evolution @ wave / (wave @ wave)
assert abs(decay / np.exp(-1) - 1) < 0.005

assert abs(sigma / 10 - 0.08) < 0.005

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Surface energy: {gamma_si:.1f} J/m^2 = {gamma:.5f} eV/A^2")
print(f"Cutoff ratio R: {ratio}")
print(f"ln R: {np.log(ratio):.4f}")
print(f"Site spacing: {site_spacing:.1f} A")
print(f"Shortest wavelength: {lambda_min:.1f} A")
print(f"Longest wavelength: {lambda_max:.0f} A")
print(f"q_min: {q_min:.4e} 1/A")
print(f"q_max: {q_max:.4f} 1/A")
print(f"kT/(2 pi gamma): {kT / (2 * np.pi * gamma):.5f} A^2")
print(f"Mean-square height: {sigma2:.4f} A^2")
print(f"RMS roughness: {sigma:.3f} A = {sigma / 10:.4f} nm")
print(f"Variance per decade of wavelength: {decade_share:.4f} A^2")
print(f"RMS for R = 100: {np.sqrt(variance(100)):.3f} A")
print(f"RMS for R = 10000: {np.sqrt(variance(10000)):.3f} A")
print(f"RMS, explicit mode sum: {np.sqrt(sigma2_modes):.3f} A")
print(f"Lattice sites per side: {sites_per_side}")
print(f"RMS, square lattice of sites: {sigma_lattice:.3f} A")
print(f"Mean-square slope S: {S:.4f}")
print(f"RMS slope: {np.sqrt(S):.3f}")
print(f"Stiffness factor from finite slopes: {tilt_factor:.4f}")
print(f"RMS with that factor: {sigma_nonlinear:.3f} A")
print(f"Anisotropy parameter epsilon: {anisotropy:.2f}")
print(f"Stiffness factor from anisotropy, zero-slope limit: {stiffness_factor:.2f}")
print(f"RMS with that zero-slope factor: {sigma_anisotropic:.3f} A")
print(f"Layer spacing d: {layer_spacing:.1f} A")
print(f"gamma d^2: {layer_energy:.4f} eV")
print(f"gamma d^2 / kT: {J:.3f}")
print(f"Estimated roughening temperature: {T_rough:.0f} K")
print(f"Adatom cost 2 gamma d^2: {2 * layer_energy:.3f} eV")
print(f"RMS of pinned facet: {sigma_facet:.5f} A")
print(f"Ratio free surface / pinned facet: {sigma / sigma_facet:.0f}")
print(f"Atomic mass: {atom_mass_u:.0f} u")
print(f"Einstein quantum: {einstein_energy:.3f} eV")
print(f"RMS atomic vibration: {np.sqrt(vib2):.3f} A")
print(f"RMS with vibration added: {sigma_with_vib:.3f} A")
print(f"Surface diffusivity: {diffusivity:.1e} A^2/s")
print(f"Atomic volume: {atomic_volume:.1f} A^3")
print(f"Surface site density: {site_density:.3f} 1/A^2")
print(f"Diffusion coefficient B: {B:.3e} A^4/s")
print(f"Decay time of longest wave: {tau:.0f} s")
print(f"Decay time for tenfold wavelength: {tau * 1e4:.2e} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 700 K
Thermal energy kT: 0.06032 eV
Surface energy: 1.8 J/m^2 = 0.11235 eV/A^2
Cutoff ratio R: 1000
ln R: 6.9078
Site spacing: 2.5 A
Shortest wavelength: 5.0 A
Longest wavelength: 5000 A
q_min: 1.2566e-03 1/A
q_max: 1.2566 1/A
kT/(2 pi gamma): 0.08545 A^2
Mean-square height: 0.5903 A^2
RMS roughness: 0.768 A = 0.0768 nm
Variance per decade of wavelength: 0.1968 A^2
RMS for R = 100: 0.627 A
RMS for R = 10000: 0.887 A
RMS, explicit mode sum: 0.791 A
Lattice sites per side: 2000
RMS, square lattice of sites: 0.822 A
Mean-square slope S: 0.0675
RMS slope: 0.260
Stiffness factor from finite slopes: 0.9410
RMS with that factor: 0.792 A
Anisotropy parameter epsilon: 0.02
Stiffness factor from anisotropy, zero-slope limit: 1.32
RMS with that zero-slope factor: 0.669 A
Layer spacing d: 2.0 A
gamma d^2: 0.4494 eV
gamma d^2 / kT: 7.450
Estimated roughening temperature: 3320 K
Adatom cost 2 gamma d^2: 0.899 eV
RMS of pinned facet: 0.00164 A
Ratio free surface / pinned facet: 467
Atomic mass: 60 u
Einstein quantum: 0.020 eV
RMS atomic vibration: 0.103 A
RMS with vibration added: 0.775 A
Surface diffusivity: 1.0e+08 A^2/s
Atomic volume: 12.0 A^3
Surface site density: 0.160 1/A^2
Diffusion coefficient B: 4.291e+09 A^4/s
Decay time of longest wave: 93 s
Decay time for tenfold wavelength: 9.35e+05 s
ALL CHECKS PASSED
```
